# Overlap of approximate eigenvectors from different spectral slices: a program that tests the result

```python
"""
Overlap of approximate eigenvectors computed in different spectral slices.

Result under test, for Hermitian H, unit vectors x_i, x_j and real t_i != t_j:
    |<x_j, x_i>| <= rho,   rho = (||r_i|| + ||r_j||) / |t_i - t_j|,
with residuals r = H x - t x.  If t_i, t_j are Rayleigh quotients, the
sharper bound rho / sqrt(1 + rho^2) holds.
For whole slices a (below) and b (above), S = X_a^T X_b obeys
    ||S|| <= (||R_a|| + ||R_b||) / (smallest Ritz separation).
Energies are in hartree; the basis is orthonormal.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad_vec

rng = np.random.default_rng(20)
norm = np.linalg.norm


def refined(rho):
    return rho / np.sqrt(1.0 + rho**2)


# ---- Identity and both bounds for random complex Hermitian matrices ----
largest_ratio = 0.0
for trial in range(2000):
    n = 8
    A = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    A = (A + A.conj().T) / 2
    U = np.linalg.eigh(A)[1]
    noise = 10.0 ** rng.uniform(-4, 0)
    pair = U[:, [3, 4]] + noise * (rng.normal(size=(n, 2))
                                   + 1j * rng.normal(size=(n, 2)))
    pair = pair / norm(pair, axis=0)
    xi, xj = pair[:, 0], pair[:, 1]
    s = np.vdot(xj, xi)
    # arbitrary real approximate eigenvalues
    ti, tj = rng.normal(size=2)
    ri, rj = A @ xi - ti * xi, A @ xj - tj * xj
    assert abs((ti - tj) * s - (np.vdot(rj, xi) - np.vdot(xj, ri))) < 1e-11
    assert abs(s) * abs(ti - tj) <= norm(ri) + norm(rj) + 1e-11
    # Rayleigh quotients
    ti, tj = np.vdot(xi, A @ xi).real, np.vdot(xj, A @ xj).real
    ri, rj = A @ xi - ti * xi, A @ xj - tj * xj
    limit = refined((norm(ri) + norm(rj)) / abs(ti - tj))
    assert abs(s) <= limit + 1e-10
    largest_ratio = max(largest_ratio, abs(s) / limit)

# The bound can fail for a non-normal matrix, even with exact eigenvectors
M = np.array([[0.0, 1.0], [0.0, 1.0]])
values, vectors = np.linalg.eig(M)
assert norm(M @ vectors - vectors * values) < 1e-14
nonhermitian_overlap = abs(vectors[:, 0] @ vectors[:, 1])
assert nonhermitian_overlap > 0.5

print(f"Random pairs: largest overlap/refined bound = {largest_ratio:.3f}")
print(f"Non-Hermitian 2x2: overlap at zero residual = "
      f"{nonhermitian_overlap:.4f}")

# ---- Two levels at fixed residual: the bounds are attained ----
tol = 2.0e-5
print(f"Residual tolerance tau = {tol:.1e} hartree")
print("Two levels, both residual norms equal to tau:")
print("spacing/Ha  Ritz sep./Ha  overlap   simple bound  refined bound")
for spacing in (1e-1, 1e-2, 1e-3, 1e-4, 5e-5):
    H2 = np.diag([-spacing / 2, spacing / 2])
    angle = 0.5 * np.arcsin(2 * tol / spacing)
    x1 = np.array([np.cos(angle), np.sin(angle)])
    x2 = np.array([np.sin(angle), np.cos(angle)])
    t1, t2 = x1 @ H2 @ x1, x2 @ H2 @ x2
    n1, n2 = norm(H2 @ x1 - t1 * x1), norm(H2 @ x2 - t2 * x2)
    assert abs(n1 - tol) < 1e-12 and abs(n2 - tol) < 1e-12
    overlap = x1 @ x2
    rho = (n1 + n2) / (t2 - t1)
    assert np.isclose(overlap, refined(rho), rtol=1e-8)
    # simple bound attained when each residual is parallel to the other vector
    coeff = np.linalg.solve(np.column_stack([x1, x2]),
                            H2 @ np.column_stack([x1, x2]))
    p1, p2 = coeff[0, 0], coeff[1, 1]
    m1, m2 = norm(H2 @ x1 - p1 * x1), norm(H2 @ x2 - p2 * x2)
    assert np.isclose(overlap, (m1 + m2) / (p2 - p1), rtol=1e-8)
    assert np.isclose(p2, spacing / (2 * np.cos(2 * angle)), rtol=1e-8)
    print(f"{spacing:.1e}     {t2 - t1:.4e}    {overlap:.3e}  "
          f"{rho:.3e}     {refined(rho):.3e}")

# ---- Dimerized open chain, cut into two slices ----
sites, strong, weak = 80, -0.10, -0.06
hops = np.where(np.arange(sites - 1) % 2 == 0, strong, weak)
H = np.diag(hops, 1) + np.diag(hops, -1)
energies, states = np.linalg.eigh(H)
edge = abs(strong) + abs(weak)          # encloses the spectrum: |E| <= edge
assert np.max(np.abs(energies)) <= edge
start_noise, starts = 0.05, 12


def solve_slice(exact_slice, upper):
    """Filtered subspace iteration from a noisy start, no guard vectors."""
    filt = edge * np.eye(sites) + (H if upper else -H)
    Y = exact_slice + start_noise * rng.normal(size=exact_slice.shape)
    Y = np.linalg.qr(Y)[0]
    for step in range(1, 10001):
        Y = np.linalg.qr(filt @ Y)[0]
        ritz, W = np.linalg.eigh(Y.T @ H @ Y)
        X = Y @ W
        R = H @ X - X * ritz
        if norm(R, axis=0).max() <= tol:
            return ritz, X, R, step
    raise RuntimeError("slice not converged")


def study(count_below):
    """Solve both slices from several starts; return data of the worst one."""
    alpha, beta = energies[count_below - 1], energies[count_below]
    gap, boundary = beta - alpha, (alpha + beta) / 2
    prior = 2 * tol / (gap - 2 * tol)
    overlaps, steps_a, steps_b, worst = [], [], [], None
    for _ in range(starts):
        ta, Xa, Ra, ka = solve_slice(states[:, :count_below], False)
        tb, Xb, Rb, kb = solve_slice(states[:, count_below:], True)
        assert ta.max() < boundary < tb.min()
        na, nb = norm(Ra, axis=0), norm(Rb, axis=0)
        # every Ritz value lies within its residual norm of an eigenvalue
        for t, r in zip(np.r_[ta, tb], np.r_[na, nb]):
            assert np.min(np.abs(energies - t)) <= r + 1e-13
        S = Xa.T @ Xb
        separation = tb[None, :] - ta[:, None]
        rho = (na[:, None] + nb[None, :]) / separation
        assert np.all(np.abs(S) <= refined(rho) + 1e-11)
        assert np.abs(S).max() <= prior
        sigma = norm(S, 2)
        block = (norm(Ra, 2) + norm(Rb, 2)) / separation.min()
        assert sigma <= block + 1e-11
        joined = np.hstack([Xa, Xb])
        gram = np.linalg.eigvalsh(joined.T @ joined)
        occupation = np.linalg.eigvalsh(Xa @ Xa.T + Xb @ Xb.T)[-1]
        assert abs(gram[0] - (1 - sigma)) < 1e-11
        assert abs(occupation - (1 + sigma)) < 1e-11
        overlaps.append(np.abs(S).max())
        steps_a.append(ka)
        steps_b.append(kb)
        if overlaps[-1] == max(overlaps):
            i, j = np.unravel_index(np.argmax(np.abs(S)), S.shape)
            worst = dict(ta=ta, tb=tb, Xa=Xa, Xb=Xb, Ra=Ra, Rb=Rb, S=S,
                         ti=ta[i], tj=tb[j], ri=na[i], rj=nb[j],
                         rho=rho[i, j], sigma=sigma, block=block,
                         occupation=occupation)
    worst.update(gap=gap, boundary=boundary, prior=prior,
                 high=max(overlaps), low=min(overlaps),
                 steps_a=np.mean(steps_a), steps_b=np.mean(steps_b))
    return worst


in_gap = study(sites // 2)
in_band = study(sites // 4)

# Integral representation of the slice overlap, by direct quadrature
C = in_gap["Ra"].T @ in_gap["Xb"] - in_gap["Xa"].T @ in_gap["Rb"]
difference = in_gap["ta"][:, None] - in_gap["tb"][None, :]
integral = quad_vec(lambda t: np.exp(t * difference) * C, 0.0, 500.0,
                    epsabs=1e-12, epsrel=1e-9)[0]
assert np.max(np.abs(integral - in_gap["S"])) < 1e-10

# Same tolerance, very different loss of orthogonality
assert in_band["high"] > 5 * in_gap["high"]

to_ev = constants.value("Hartree energy in eV")
print(f"Chain: {sites} sites, hoppings {strong:.2f} and {weak:.2f} hartree")
print(f"Start noise per entry = {start_noise}, starts per boundary = {starts}")
for title, count, d in (("BOUNDARY IN THE GAP", sites // 2, in_gap),
                        ("BOUNDARY IN THE BAND", sites // 4, in_band)):
    print(f"{title}: {count} states below, {sites - count} above")
    print(f"  boundary energy = {d['boundary']:.6f} hartree")
    print(f"  level spacing there = {d['gap']:.6f} hartree "
          f"= {d['gap'] * to_ev:.4f} eV")
    print(f"  largest overlap over all starts  = {d['high']:.3e}")
    print(f"  smallest per-start max. overlap  = {d['low']:.3e}")
    print(f"  worst pair: Ritz values {d['ti']:.6f}, {d['tj']:.6f} hartree")
    print(f"  worst pair: residuals {d['ri']:.3e}, {d['rj']:.3e} hartree")
    print(f"  worst pair: simple bound = {d['rho']:.3e}")
    print(f"  worst pair: refined bound = {refined(d['rho']):.3e}")
    print(f"  bound from tau and spacing alone = {d['prior']:.3e}")
    print(f"  same start: ||S|| = {d['sigma']:.3e}, "
          f"block bound = {d['block']:.3e}")
    print(f"  same start: largest occupation = {d['occupation']:.6f}")
    print(f"  mean filter steps: lower {d['steps_a']:.1f}, "
          f"upper {d['steps_b']:.1f}")
print(f"Largest overlap, band/gap ratio = "
      f"{in_band['high'] / in_gap['high']:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Random pairs: largest overlap/refined bound = 0.713
Non-Hermitian 2x2: overlap at zero residual = 0.7071
Residual tolerance tau = 2.0e-05 hartree
Two levels, both residual norms equal to tau:
spacing/Ha  Ritz sep./Ha  overlap   simple bound  refined bound
1.0e-01     1.0000e-01    4.000e-04  4.000e-04     4.000e-04
1.0e-02     9.9999e-03    4.000e-03  4.000e-03     4.000e-03
1.0e-03     9.9920e-04    4.000e-02  4.003e-02     4.000e-02
1.0e-04     9.1652e-05    4.000e-01  4.364e-01     4.000e-01
5.0e-05     3.0000e-05    8.000e-01  1.333e+00     8.000e-01
Chain: 80 sites, hoppings -0.10 and -0.06 hartree
Start noise per entry = 0.05, starts per boundary = 12
BOUNDARY IN THE GAP: 40 states below, 40 above
  boundary energy = -0.000000 hartree
  level spacing there = 0.080816 hartree = 2.1991 eV
  largest overlap over all starts  = 2.683e-04
  smallest per-start max. overlap  = 1.154e-04
  worst pair: Ritz values -0.040408, 0.040408 hartree
  worst pair: residuals 1.319e-05, 1.277e-05 hartree
  worst pair: simple bound = 3.213e-04
  worst pair: refined bound = 3.213e-04
  bound from tau and spacing alone = 4.952e-04
  same start: ||S|| = 3.010e-04, block bound = 3.741e-04
  same start: largest occupation = 1.000301
  mean filter steps: lower 12.5, upper 12.3
BOUNDARY IN THE BAND: 20 states below, 60 above
  boundary energy = -0.115918 hartree
  level spacing there = 0.003990 hartree = 0.1086 eV
  largest overlap over all starts  = 9.817e-03
  smallest per-start max. overlap  = 1.964e-04
  worst pair: Ritz values -0.117913, -0.113923 hartree
  worst pair: residuals 1.983e-05, 1.993e-05 hartree
  worst pair: simple bound = 9.965e-03
  worst pair: refined bound = 9.965e-03
  bound from tau and spacing alone = 1.013e-02
  same start: ||S|| = 9.839e-03, block bound = 9.980e-03
  same start: largest occupation = 1.009839
  mean filter steps: lower 150.8, upper 25.0
Largest overlap, band/gap ratio = 36.6
ALL CHECKS PASSED
```
